\section{Avalanche triggering with equal ionisation coefficients: a two-cell model}

\subsection{Premises and conventions}

A pair of carriers born in the high-field layer of a single-photon avalanche diode either starts a cascade of ionisations that never ends or starts one that dies out. The triggering probability is the probability of the first outcome, computed in a field that the cascade itself does not change. This appendix finds it for electrons and holes with the same ionisation coefficient, first in a model with two cells and then for a continuous profile.

The layer occupies $0<x<w$. Electrons drift towards $+x$ and leave at $x=w$; holes drift towards $-x$ and leave at $x=0$. The premises are as follows.
\begin{enumerate}
\item A carrier of either kind that moves through $dx$ creates a new pair with probability $a(x)\,dx$, where $a(x)$ depends on the local field.
\item Ionisation events are independent of one another and of the carrier's past, and a carrier continues its drift after it has ionised.
\item Carriers neither recombine nor diffuse inside the layer.
\end{enumerate}
By the first two premises, the number of pairs that one carrier creates along a stretch of its path is a Poisson variable whose mean is the integral of $a$ over that stretch. Numbers that belong to disjoint stretches or to different carriers are independent. The integral over the whole layer is
\begin{equation}
N=\int_0^w a(x)\,dx ,
\label{eq:N}
\end{equation}
and it is taken to be positive and finite.

\subsection{The two-cell model}

Divide the layer at $x=fw$, with $0<f<1$, into cell 1 next to $x=0$ and cell 2 next to $x=w$. Let $N_1$ and $N_2$ be the integrals of $a$ over the two cells, so that $N_1+N_2=N$. Two is the smallest number of cells for which one can ask whether the triggering probability depends on the place of birth.

Consider a pair born at a point $x$ of cell 1. Its hole sweeps the stretch from $x$ down to $0$, and its electron sweeps the stretch from $x$ up to $w$. Together they cover every point of the layer once. The number of daughter pairs in cell 1 is therefore the sum of two independent Poisson variables with means $\int_0^x a\,dx'$ and $\int_x^{fw}a\,dx'$. This sum is a Poisson variable with mean $N_1$, whatever the value of $x$. The number of daughters in cell 2 is a Poisson variable with mean $N_2$.

For a pair born in cell 2 the same argument holds with the roles of the carriers exchanged, and the means are again $N_1$ and $N_2$. The cell of birth is thus all that has to be recorded, and the reduction to two cells involves no approximation beyond the premises. The mean number of daughters in cell $j$ from a parent in cell $i$ is the element $M_{ij}$ of
\begin{equation}
M=\begin{pmatrix}N_1&N_2\\ N_1&N_2\end{pmatrix},
\qquad
\det(\lambda-M)=\lambda\,(\lambda-N_1-N_2).
\label{eq:M}
\end{equation}
The eigenvalues are $0$ and $N$. The eigenvector of $N$ is $(1,1)^{\mathsf T}$, which has equal weights on the two cells.

\subsection{Self-consistent equation}

Let $p_i$ be the probability that a pair born in cell $i$ triggers. The pair fails if each of its daughters fails. With $n_1$ and $n_2$ daughters in the two cells, averaging over the Poisson distributions gives
\begin{align}
1-p_i&=\sum_{n_1,n_2=0}^{\infty}
\frac{e^{-N_1}N_1^{n_1}}{n_1!}\,
\frac{e^{-N_2}N_2^{n_2}}{n_2!}\,
(1-p_1)^{n_1}(1-p_2)^{n_2}\nonumber\\
&=\exp(-N_1p_1-N_2p_2).
\label{eq:two}
\end{align}
The right-hand side does not contain $i$. Hence $p_1=p_2=P$, and
\begin{equation}
P=1-\exp(-NP).
\label{eq:P}
\end{equation}

The value $P=0$ solves this equation for every $N$. To find the other solutions, define $h(P)=1-e^{-NP}-P$. This function is strictly concave, because $h''=-N^2e^{-NP}<0$. It also satisfies $h(0)=0$, $h'(0)=N-1$ and $h(1)=-e^{-N}<0$.

If $N\le1$, the slope at the origin is not positive, and strict concavity makes $h$ negative for all $P>0$. Zero is then the sole solution in $[0,1]$. If $N>1$, $h$ first rises above zero and ends below it at $P=1$, so concavity gives exactly one further root, with $0<P<1$. At that root $h$ crosses zero downwards, and therefore
\begin{equation}
N(1-P)<1 .
\label{eq:dual}
\end{equation}

It remains to decide which root is the triggering probability when $N>1$. Let $P_g$ be the probability that the cascade reaches generation $g$, the first pair being generation 0. Then $P_0=1$, and the argument of Eq.~(\ref{eq:two}) gives
\begin{equation}
P_{g+1}=1-\exp(-NP_g).
\label{eq:iter}
\end{equation}
The right-hand side increases with $P_g$, and $P_1<P_0$. The sequence therefore decreases. It also stays above the positive root, since it starts above it and an increasing map preserves the order. Its limit is a solution of Eq.~(\ref{eq:P}) that is not smaller than the positive root, so it is the positive root. A non-zero triggering probability thus exists if and only if $N>1$.

\subsection{Closed form}

Write $Q=1-P$ for the probability of failure. Equation~(\ref{eq:P}) becomes $Q=e^{-N+NQ}$, or
\begin{equation}
(-NQ)\,e^{-NQ}=-N\,e^{-N}.
\end{equation}
This is the defining equation of the Lambert function, $W(z)e^{W(z)}=z$, with $W=-NQ$. By Eq.~(\ref{eq:dual}) the positive root has $-NQ>-1$, which selects the principal branch $W_0$. For $N>1$,
\begin{equation}
P=1+\frac{1}{N}\,W_0\!\left(-N\,e^{-N}\right).
\label{eq:W}
\end{equation}
The inverse relation is elementary:
\begin{equation}
N=-\frac{\ln(1-P)}{P}=1+\frac P2+\frac{P^2}{3}+\dots
\label{eq:inv}
\end{equation}
It follows that $P=2(N-1)$ to first order above the threshold, and that $P=\frac12$ requires $N=2\ln2$.

\subsection{Triangular field profile}

The profile is that of a one-sided silicon junction at 300 K. A heavily doped p side, whose depletion width is set to zero, ends at $x=0$. The n side has a uniform donor density $n_D$ and is depleted up to $x=w$. The magnitude of the field is
\begin{equation}
F(x)=F_m\left(1-\frac xw\right),\qquad
w=\frac{\varepsilon F_m}{e\,n_D},\qquad
V=\frac{F_mw}{2}=\frac{\varepsilon F_m^2}{2e\,n_D},
\label{eq:field}
\end{equation}
where $e$ is the elementary charge, $\varepsilon=\varepsilon_r\varepsilon_0$, and $V$ is the total potential drop across the depleted layer, built-in part included.

For the common ionisation coefficient take the model law $a(F)=a_\infty e^{-b/F}$. With $s=1-x/w$ and then $t=1/s$,
\begin{equation}
N=a_\infty w\int_0^1e^{-z/s}\,ds
=a_\infty w\int_1^\infty\frac{e^{-zt}}{t^2}\,dt
=a_\infty w\,E_2(z),\qquad z=\frac{b}{F_m},
\label{eq:E2}
\end{equation}
where $E_n(z)=\int_1^\infty e^{-zt}t^{-n}dt$ is the exponential integral. Cell 2 corresponds to $0<s<1-f$. The substitution $s=(1-f)s'$ gives
\begin{equation}
N_2=a_\infty w\,(1-f)\,E_2\!\left(\frac{z}{1-f}\right),\qquad N_1=N-N_2 .
\label{eq:cells}
\end{equation}

The relative permittivity is the compiled value $\varepsilon_r=11.7$ (Ioffe Institute). The donor density is $n_D=20000\,\mu\mathrm{m}^{-3}$. The ionisation parameters are assumed, $a_\infty=100\,\mu\mathrm{m}^{-1}$ and $b=150\,\mathrm{V}/\mu\mathrm{m}$, and so is their equality for electrons and holes. The voltages and probabilities below are therefore those of the model diode.

The condition $N=1$ fixes the breakdown point. Its numerical solution is a peak field $F_B=44.7\,\mathrm{V}/\mu\mathrm{m}$, a depletion width of $1.45\,\mu\mathrm{m}$ and a potential drop $V_B=32.3\,\mathrm{V}$.

\subsection{Numbers for the two cells}

Let $V=36\,\mathrm{V}$ and divide the layer at $f=0.1$. Equations~(\ref{eq:field})--(\ref{eq:cells}) give
\begin{equation}
N_1=0.539,\qquad N_2=0.767,\qquad N=1.31.
\end{equation}
The probability that a pair has at least one daughter is $1-e^{-N}=0.729$. The probability that its cascade never ends is, from Eq.~(\ref{eq:W}),
\begin{equation}
p_1=p_2=P=0.428.
\end{equation}

The two cells also show how the carriers share this probability. An electron released alone at the boundary $x=fw$ crosses cell 2, and a hole released alone there crosses cell 1. Each daughter pair triggers with probability $P$, so the two carriers trigger with probabilities
\begin{equation}
P_e=1-e^{-N_2P}=0.280,\qquad
P_h=1-e^{-N_1P}=0.206.
\end{equation}
A pair born at the boundary fails if both carriers fail. Its triggering probability is $1-(1-P_e)(1-P_h)=1-e^{-(N_1+N_2)P}$, which is again $P$. Moving the boundary changes $P_e$ and $P_h$ but leaves their combination fixed.

\subsection{Cascades that die out}

The failures provide a second route to $P$, one that does not solve Eq.~(\ref{eq:P}). Since the total number of daughters has the same Poisson distribution for every parent, the cascade is a Galton--Watson process with a single ancestor. The Otter--Dwass formula for such a process states that the total number of pairs, the first included, equals $k$ with probability $1/k$ times the probability that $k$ independent parents have $k-1$ daughters altogether. The latter number is a Poisson variable with mean $kN$, so
\begin{equation}
\Pi_k=\frac1k\,\frac{e^{-kN}(kN)^{k-1}}{(k-1)!}
=\frac{e^{-kN}(kN)^{k-1}}{k!},\qquad
\sum_{k=1}^{\infty}\Pi_k=1-P .
\label{eq:borel}
\end{equation}
At $V=36\,\mathrm{V}$ the sum is $0.572$, and its complement to one agrees with the value of $P$ found above.

The mean size of a failed cascade follows from the same quantities. Given failure, the number of daughters $n$ has the probability
\begin{equation}
\frac{e^{-N}N^n}{n!}\,\frac{Q^n}{Q}=\frac{e^{-NQ}(NQ)^n}{n!},
\end{equation}
where $Q=e^{-N+NQ}$ was used. This is a Poisson distribution with mean $NQ$, and the cascade of each daughter is itself conditioned on failure. Generation $g$ then has the mean size $(NQ)^g$. For $NQ<1$ the sum over generations is
\begin{equation}
S=\frac{1}{1-NQ}.
\label{eq:S}
\end{equation}
Below breakdown $Q=1$, and $S=1/(1-N)$ is the mean multiplication. Above breakdown Eq.~(\ref{eq:dual}) ensures that $S$ is finite.

Table~\ref{tab:P} collects the results for four potential drops, the first below breakdown and the others above it.

\begin{table}[h]
\caption{Model diode with a triangular field profile: peak field, depletion width, ionisation integral, triggering probability and mean number of pairs in a cascade that dies out.}
\label{tab:P}
\begin{tabular}{cccccc}
\hline
$V$ (V) & $F_m$ (V/$\mu$m) & $w$ ($\mu$m) & $N$ & $P$ & $S$\\
\hline
30 & 43.1 & 1.39 & 0.826 & 0 & 5.74\\
34 & 45.9 & 1.48 & 1.13 & 0.227 & 8.10\\
36 & 47.2 & 1.53 & 1.31 & 0.428 & 3.94\\
40 & 49.7 & 1.61 & 1.68 & 0.682 & 2.15\\
\hline
\end{tabular}
\end{table}

\subsection{Comparison with the continuous profile}

Now let the triggering probability $p(x)$ of a pair depend on its birthplace in any way. Its two carriers together sweep the whole layer once, and a daughter created at $x'$ triggers with probability $p(x')$. The number of triggering daughters is a Poisson variable with mean $\int_0^wa\,p\,dx'$. Hence
\begin{equation}
p(x)=1-\exp\left[-\int_0^w a(x')\,p(x')\,dx'\right].
\label{eq:cont}
\end{equation}
The right-hand side does not contain $x$, so $p(x)=P$, and Eq.~(\ref{eq:cont}) reduces to Eq.~(\ref{eq:P}). The two-cell result and the continuous result are the same equation with the same $N$. The shape of the profile enters through the integral $N$ alone.

The single-carrier probabilities at a general point are
\begin{equation}
P_e(x)=1-\exp\left[-P\int_x^w a\,dx'\right],\qquad
P_h(x)=1-\exp\left[-P\int_0^x a\,dx'\right].
\label{eq:single}
\end{equation}
They vanish at the exits, $P_e(w)=P_h(0)=0$. Differentiation, together with $P_e+P_h-P_eP_h=P$, gives the coupled equations
\begin{align}
\frac{dP_e}{dx}&=-(1-P_e)\,a\,(P_e+P_h-P_eP_h),\\
\frac{dP_h}{dx}&=(1-P_h)\,a\,(P_e+P_h-P_eP_h).
\end{align}
At the entrances $P_e(0)=P_h(w)=P$. An electron injected from the p side and a hole injected from the n side therefore trigger with the same probability as a pair born inside the layer.

The premise of equal coefficients is what removes the position. With $\alpha(x)$ for electrons and $\beta(x)$ for holes, the exponent in Eq.~(\ref{eq:cont}) becomes $-\int_0^x\beta p\,dx'-\int_x^w\alpha p\,dx'$, and differentiation yields
\begin{equation}
\frac{d}{dx}\ln[1-p(x)]=[\alpha(x)-\beta(x)]\,p(x).
\end{equation}
For continuous coefficients, a non-zero $p$ is constant over the layer if and only if $\alpha=\beta$ throughout it.

\subsection{Rise above breakdown}

For the triangular profile the onset has a compact form that holds for any continuous law $a(F)$. Changing the variable from $x$ to $F$ in Eq.~(\ref{eq:N}) gives
\begin{equation}
N=\frac{\varepsilon}{e\,n_D}\int_0^{F_m}a(F)\,dF,\qquad
\frac{dN}{dV}=\frac{dN/dF_m}{dV/dF_m}=\frac{a(F_m)}{F_m}.
\end{equation}
With $P=2(N-1)$ to first order, the slope just above breakdown is
\begin{equation}
\left.\frac{dP}{dV}\right|_{V_B^+}=\frac{2\,a(F_B)}{F_B}.
\label{eq:slope}
\end{equation}
In the model diode $a(F_B)=3.49\,\mu\mathrm{m}^{-1}$, and the slope is $0.156\,\mathrm{V}^{-1}$. Continued as a straight line to $36\,\mathrm{V}$, it gives $0.574$, which is larger than the self-consistent value $0.428$. Half of all pairs trigger when $N=2\ln2=1.39$. The model diode reaches this value at $V=36.9\,\mathrm{V}$, which is $4.57\,\mathrm{V}$ above breakdown.